**Mass disorder and lattice heat conduction in Mg2Si0.5Sn0.5**

The program evaluates the Klemens ratio κ/κ0 = arctan(u)/u, where κ0 is the conductivity of an ordered crystal with the alloy's mean properties and u² measures defect scattering against Umklapp scattering at the Debye cutoff. The Si/Sn sublattice variance g = 0.381 becomes Γ = 0.414 per atom, or 0.138 per primitive cell, once the inertia of magnesium is included. The program asserts that the exact reflection from one Sn atom in a Mg-Mg-X chain agrees with the cell-mass formula within 0.5%. It also asserts that a golden-rule zone sum for a fluorite spring lattice agrees with the long-wave scattering rate within 1.5% at three compositions; the printed ratios lie 0.8 to 1.1% above one. Further assertions compare the closed conductivity formula with a kinetic integral in the classical limit, and the half-heat frequency with direct integration. For the rough inputs at 300 K the output gives u = 5.01 and κ = 1.92 W/(m K), a reduction of 73%. Separate changes of the model's assumptions, printed as estimates, move κ between about 1.5 and 2.3 W/(m K).

## Numerical verification

```python
"""
Result under test: lattice thermal conductivity of Mg2Si(1-x)Sn(x) in the
Klemens model,
    kappa/kappa0 = arctan(u)/u,  u^2 = pi^2 theta V kappa0 Gamma / (h v^2).
The Si/Sn sublattice variance g must be weighted before it is inserted:
    Gamma_atom = (1/3) (M_X/M_mean)^2 g   with V = volume per atom,
    Gamma_cell = (M_X/M_cell)^2 g         with V = volume per primitive cell.
M_X: mean mass on the Si/Sn sublattice; M_mean: mean mass of all atoms;
M_cell: mean mass of a formula unit; v: Debye velocity; theta: Debye
temperature; kappa0: conductivity of the ordered crystal with mean properties.
Point-defect rate A w^4, Umklapp rate B w^2, w: angular frequency.
"""
import numpy as np
from scipy.constants import k as kB, h, hbar, e as charge, pi

M_MG, M_SI, M_SN = 24.305, 28.085, 118.710     # standard atomic weights, u
A_SI, A_SN = 0.635e-9, 0.676e-9                # rough lattice constants, m
VELOCITY = 4200.0                              # rough Debye velocity, m/s
KAPPA0 = 7.0                                   # rough value at 300 K, W/(m K)
T_ROOM, T_HOT = 300.0, 700.0                   # K
STRAIN_COEFF = 50.0                            # rough phenomenological value
SIGMA_EL = 1.0e5                               # rough doped sample, S/m

nodes, weights = np.polynomial.legendre.leggauss(600)
Z = 0.5 * (nodes + 1.0)                        # w / w_Debye on (0, 1)
WZ = 0.5 * weights


def disorder(x):
    """Mean X mass, sublattice variance, per-atom and per-cell parameters."""
    conc = np.array([1.0 - x, x])
    mass = np.array([M_SI, M_SN])
    m_x = conc @ mass
    g = conc @ (1.0 - mass / m_x) ** 2
    m_mean = (2.0 * M_MG + m_x) / 3.0
    gamma_atom = (m_x / m_mean) ** 2 * g / 3.0
    cell_masses = 2.0 * M_MG + mass            # variance of whole cells
    mean_cell = conc @ cell_masses
    gamma_cell = conc @ (cell_masses / mean_cell - 1.0) ** 2
    return m_x, g, gamma_atom, gamma_cell


def debye_frequency(volume):
    return VELOCITY * (6.0 * pi ** 2 / volume) ** (1.0 / 3.0)


def klemens(gamma, volume, kappa0):
    """Return u and kappa from the closed formula."""
    theta = hbar * debye_frequency(volume) / kB
    u = np.sqrt(pi ** 2 * theta * volume * kappa0 * gamma / (h * VELOCITY ** 2))
    return u, kappa0 * np.arctan(u) / u


def kinetic_kappa(temp, a_rate, b_rate, w_debye, floor=False):
    """(1/3) sum of heat capacity * v^2 * lifetime over Debye modes."""
    w = Z * w_debye
    half = hbar * w / (2.0 * kB * temp)
    heat = kB * (half / np.sinh(half)) ** 2
    density = 3.0 * w ** 2 / (2.0 * pi ** 2 * VELOCITY ** 3)
    tau = 1.0 / (a_rate * w ** 4 + b_rate * w ** 2)
    if floor:
        tau = np.maximum(tau, pi / w)
    return np.sum(WZ * w_debye * density * heat * VELOCITY ** 2 * tau) / 3.0


def callaway_ratio(u2, r):
    """kappa/kappa0 with normal rate r times Umklapp rate, kappa0 held fixed."""
    b = (1.0 + 5.0 * r / 9.0) / (1.0 + r)
    resistive = u2 * Z ** 4 + b * Z ** 2
    normal = r * b * Z ** 2
    tau = 1.0 / (resistive + normal)
    first = np.sum(WZ * Z ** 2 * tau)
    if r == 0:
        return first
    top = np.sum(WZ * Z ** 2 * tau * normal) ** 2
    return first + top / np.sum(WZ * Z ** 2 * tau * normal * resistive)


def chain_reflection(m_x, m_defect, w):
    """Exact reflection from one substituted X atom in a Mg-Mg-X chain."""
    def step(m):
        return np.array([[2.0 - m * w ** 2, -1.0], [1.0, 0.0]])
    perfect = step(M_MG) @ step(M_MG) @ step(m_x)
    changed = step(M_MG) @ step(M_MG) @ step(m_defect)
    _, bloch = np.linalg.eig(perfect)
    m = np.linalg.inv(bloch) @ changed @ bloch
    return abs(m[1, 0] / m[1, 1]) ** 2


def fluorite_modes(q, m_x):
    """Lowest branch of Mg-X springs (constant 1, cubic edge 1)."""
    bonds = 0.25 * np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    s = np.exp(1j * q @ bonds.T).sum(axis=1)
    d = np.zeros((len(q), 3, 3), complex)
    d[:, 0, 0] = 8.0 / m_x
    d[:, 1, 1] = d[:, 2, 2] = 4.0 / M_MG
    d[:, 0, 1] = -s / np.sqrt(m_x * M_MG)
    d[:, 0, 2] = -s.conj() / np.sqrt(m_x * M_MG)
    d[:, 1, 0] = d[:, 0, 1].conj()
    d[:, 2, 0] = d[:, 0, 2].conj()
    val, vec = np.linalg.eigh(d)
    return np.sqrt(np.abs(val[:, 0])), np.abs(vec[:, 0, 0]) ** 2


def lattice_rate_ratio(x):
    """Golden-rule zone sum divided by V_atom Gamma_atom w^4/(4 pi v^3)."""
    m_x, g, gamma_atom, _ = disorder(x)
    q0 = 0.3
    w0, ex0 = fluorite_modes(np.array([[q0, 0.0, 0.0]]), m_x)
    w0, ex0 = w0[0], ex0[0]
    q_small = 0.02
    v = fluorite_modes(np.array([[q_small, 0.0, 0.0]]), m_x)[0][0] / q_small
    n = 40
    q_max = q0 / 0.6
    line = (np.arange(n) + 0.5) * 2.0 * q_max / n - q_max
    q = np.stack(np.meshgrid(line, line, line, indexing="ij"), -1).reshape(-1, 3)
    w, ex = fluorite_modes(q, m_x)
    width = 0.08 * w0
    delta = np.exp(-0.5 * ((w - w0) / width) ** 2) / (width * np.sqrt(2 * pi))
    cell = 0.25
    zone_sum = cell * (2 * q_max / n) ** 3 / (2 * pi) ** 3 * np.sum(ex * delta)
    rate = 0.5 * pi * w0 ** 2 * g * ex0 * zone_sum
    return rate / (cell / 3.0 * gamma_atom * w0 ** 4 / (4.0 * pi * v ** 3))


# Mass disorder
m_x, g_sub, gam_atom, gam_cell = disorder(0.5)
m_mean = (2.0 * M_MG + m_x) / 3.0
assert abs(g_sub - 0.38) < 0.005
for x in (0.1, 0.5, 0.9):
    _, _, ga, gc = disorder(x)
    assert abs(ga - 3.0 * gc) < 1e-12

# Exact scattering by one Sn atom: fixes prefactor and mass weighting
w_chain = 0.02 / np.sqrt(m_mean)
r_exact = chain_reflection(m_x, M_SN, w_chain)
v_chain = 1.0 / np.sqrt(m_mean)
r_cell = ((M_SN - m_x) / (3 * m_mean) * w_chain * 3 / (2 * v_chain)) ** 2
r_naive = ((M_SN - m_x) / m_x * w_chain * 3 / (2 * v_chain)) ** 2
assert abs(r_exact / r_cell - 1.0) < 0.005
assert r_naive / r_exact > 2.0

# Three-dimensional rate; the finite delta width adds about 0.6 percent
rate_ratios = [lattice_rate_ratio(x) for x in (0.1, 0.5, 0.9)]
for ratio in rate_ratios:
    assert abs(ratio - 1.0) < 0.015

# Conductivity: closed formula against the kinetic sum in the classical limit
a_mean = 0.5 * (A_SI + A_SN)
v_atom = a_mean ** 3 / 12.0
v_cell = 3.0 * v_atom
w_d = debye_frequency(v_atom)
theta_d = hbar * w_d / kB
a_rate = v_atom * gam_atom / (4.0 * pi * VELOCITY ** 3)
b_rate = kB * w_d / (2.0 * pi ** 2 * VELOCITY * KAPPA0)
u, kappa = klemens(gam_atom, v_atom, KAPPA0)
t_classical = 1000.0 * theta_d
assert abs(kinetic_kappa(t_classical, 0.0, b_rate, w_d) / KAPPA0 - 1) < 1e-5
assert abs(kinetic_kappa(t_classical, a_rate, b_rate, w_d) / kappa - 1) < 1e-5

# Half-heat frequency against direct integration of the spectrum
z_half = np.tan(0.5 * np.arctan(u)) / u
low = np.sum(WZ * z_half / (1.0 + (u * z_half * Z) ** 2))
total = np.sum(WZ / (1.0 + (u * Z) ** 2))
assert abs(low / total - 0.5) < 1e-8
assert z_half < 0.5

# Wrong insertions and temperature of use
_, kappa_raw_atom = klemens(g_sub, v_atom, KAPPA0)
_, kappa_raw_cell = klemens(g_sub, v_cell, KAPPA0)
kappa0_hot = KAPPA0 * T_ROOM / T_HOT
u_hot, kappa_hot = klemens(gam_atom, v_atom, kappa0_hot)
assert kappa_hot / kappa0_hot > kappa / KAPPA0

# Sizes of neglected effects
b_quantum = b_rate * kinetic_kappa(T_ROOM, 0.0, b_rate, w_d) / KAPPA0
assert abs(kinetic_kappa(T_ROOM, 0.0, b_quantum, w_d) / KAPPA0 - 1) < 1e-10
kappa_quantum = kinetic_kappa(T_ROOM, a_rate, b_quantum, w_d)
u_acoustic, kappa_acoustic = klemens(gam_cell, v_cell, KAPPA0)
size_dev = 0.5 * (A_SN - A_SI) / a_mean
gam_strain = (m_x / m_mean) ** 2 / 3.0 * STRAIN_COEFF * size_dev ** 2
_, kappa_strain = klemens(gam_atom + gam_strain, v_atom, KAPPA0)
assert abs(callaway_ratio(0.0, 1.0) - 1.0) < 1e-10
assert abs(callaway_ratio(u ** 2, 0.0) - np.arctan(u) / u) < 1e-10
kappa_normal = KAPPA0 * callaway_ratio(u ** 2, 1.0)
edge_rate = a_rate * w_d ** 3
kappa_floor = kinetic_kappa(t_classical, a_rate, b_rate, w_d, floor=True)
kappa_el = pi ** 2 / 3.0 * (kB / charge) ** 2 * SIGMA_EL * T_ROOM

print(f"Masses Mg, Si, Sn: {M_MG:.3f}, {M_SI:.3f}, {M_SN:.3f} u")
print(f"Mean Si/Sn sublattice mass: {m_x:.3f} u")
print(f"Mean mass of all atoms: {m_mean:.3f} u")
print(f"Mean formula-unit mass: {3 * m_mean:.3f} u")
print(f"Sublattice mass variance g: {g_sub:.4f} (no unit)")
print(f"Weight (1/3)(M_X/M_mean)^2: {gam_atom / g_sub:.4f} (no unit)")
print(f"Gamma per atom: {gam_atom:.4f} (no unit)")
print(f"Gamma per cell: {gam_cell:.4f} (no unit)")
for x in (0.1, 0.9):
    _, gx, gax, _ = disorder(x)
    print(f"Sn fraction {x:.1f}: g {gx:.4f}, weight {gax / gx:.4f}, "
          f"Gamma per atom {gax:.4f} (no unit)")
print(f"Chain reflection, exact / cell-mass formula: {r_exact / r_cell:.5f}")
print(f"Chain reflection, X-mass formula / exact: {r_naive / r_exact:.3f}")
print("Zone-sum rate / formula at Sn fraction 0.1, 0.5, 0.9: "
      + ", ".join(f"{r:.4f}" for r in rate_ratios))
print(f"Rough lattice constants Mg2Si, Mg2Sn: {A_SI*1e9:.3f}, {A_SN*1e9:.3f} nm")
print(f"Mean lattice constant: {a_mean * 1e9:.4f} nm")
print(f"Volume per atom: {v_atom * 1e27:.5f} nm^3")
print(f"Volume per primitive cell: {v_cell * 1e27:.5f} nm^3")
print(f"Rough Debye velocity: {VELOCITY / 1e3:.1f} km/s")
print(f"Debye angular frequency: {w_d * 1e-12:.2f} rad/ps")
print(f"Debye temperature: {theta_d:.1f} K")
print(f"Rough kappa0 at {T_ROOM:.0f} K: {KAPPA0:.1f} W/(m K)")
print(f"u squared: {u ** 2:.3f} (no unit)")
print(f"u: {u:.3f} (no unit)")
print(f"arctan u: {np.arctan(u):.4f} rad")
print(f"Suppression kappa/kappa0: {kappa / KAPPA0:.4f} (no unit)")
print(f"Alloy lattice conductivity: {kappa:.3f} W/(m K)")
print(f"Reduction by alloying: {100 * (1 - kappa / KAPPA0):.1f} percent")
print(f"Half-heat frequency / Debye frequency: {z_half:.4f} (no unit)")
print(f"Unweighted g with atomic volume: {kappa_raw_atom:.3f} W/(m K)")
print(f"Unweighted g with cell volume: {kappa_raw_cell:.3f} W/(m K)")
print(f"At {T_HOT:.0f} K: kappa0 {kappa0_hot:.3f} W/(m K), u {u_hot:.3f}")
print(f"At {T_HOT:.0f} K: kappa {kappa_hot:.3f} W/(m K), "
      f"ratio {kappa_hot / kappa0_hot:.4f}")
print(f"Quantum heat capacity, same kappa0: {kappa_quantum:.3f} W/(m K)")
print(f"Acoustic-only cutoff: u {u_acoustic:.3f}, "
      f"kappa {kappa_acoustic:.3f} W/(m K)")
print(f"Relative size deviation per site: {100 * size_dev:.2f} percent")
print(f"Rough strain coefficient: {STRAIN_COEFF:.0f} (no unit)")
print(f"Added strain Gamma: {gam_strain:.4f} (no unit)")
print(f"With strain disorder: {kappa_strain:.3f} W/(m K)")
print(f"With equal normal and Umklapp rates: {kappa_normal:.3f} W/(m K)")
print(f"Born rate / frequency at cutoff: {edge_rate:.3f} (no unit)")
print(f"With half-period lifetime floor: {kappa_floor:.3f} W/(m K)")
print(f"Rough electrical conductivity if doped: {SIGMA_EL / 100:.0f} S/cm")
print(f"Electronic part, degenerate Lorenz number: {kappa_el:.3f} W/(m K)")
print("finished without a failed check")
```

It prints:

```
Masses Mg, Si, Sn: 24.305, 28.085, 118.710 u
Mean Si/Sn sublattice mass: 73.397 u
Mean mass of all atoms: 40.669 u
Mean formula-unit mass: 122.007 u
Sublattice mass variance g: 0.3811 (no unit)
Weight (1/3)(M_X/M_mean)^2: 1.0857 (no unit)
Gamma per atom: 0.4138 (no unit)
Gamma per cell: 0.1379 (no unit)
Sn fraction 0.1: g 0.5356, weight 0.5629, Gamma per atom 0.3015 (no unit)
Sn fraction 0.9: g 0.0615, weight 1.4401, Gamma per atom 0.0885 (no unit)
Chain reflection, exact / cell-mass formula: 1.00036
Chain reflection, X-mass formula / exact: 2.762
Zone-sum rate / formula at Sn fraction 0.1, 0.5, 0.9: 1.0078, 1.0097, 1.0105
Rough lattice constants Mg2Si, Mg2Sn: 0.635, 0.676 nm
Mean lattice constant: 0.6555 nm
Volume per atom: 0.02347 nm^3
Volume per primitive cell: 0.07041 nm^3
Rough Debye velocity: 4.2 km/s
Debye angular frequency: 57.18 rad/ps
Debye temperature: 436.7 K
Rough kappa0 at 300 K: 7.0 W/(m K)
u squared: 25.071 (no unit)
u: 5.007 (no unit)
arctan u: 1.3737 rad
Suppression kappa/kappa0: 0.2743 (no unit)
Alloy lattice conductivity: 1.920 W/(m K)
Reduction by alloying: 72.6 percent
Half-heat frequency / Debye frequency: 0.1638 (no unit)
Unweighted g with atomic volume: 1.989 W/(m K)
Unweighted g with cell volume: 1.442 W/(m K)
At 700 K: kappa0 3.000 W/(m K), u 3.278
At 700 K: kappa 1.167 W/(m K), ratio 0.3889
Quantum heat capacity, same kappa0: 1.949 W/(m K)
Acoustic-only cutoff: u 4.169, kappa 2.242 W/(m K)
Relative size deviation per site: 3.13 percent
Rough strain coefficient: 50 (no unit)
Added strain Gamma: 0.0531 (no unit)
With strain disorder: 1.823 W/(m K)
With equal normal and Umklapp rates: 1.507 W/(m K)
Born rate / frequency at cutoff: 1.950 (no unit)
With half-period lifetime floor: 2.307 W/(m K)
Rough electrical conductivity if doped: 1000 S/cm
Electronic part, degenerate Lorenz number: 0.733 W/(m K)
finished without a failed check
```
